# High-temperature Flynn–Stoneham hopping of hydrogen between equivalent sites

**Q:** A proton has two equivalent sites, L and R, with equal energies. Tunnelling between equal levels costs no energy. Why should the hop be thermally activated at all?

**A:** Because the lattice relaxes around the proton. While the proton sits at L, the surrounding atoms are displaced so as to lower the energy of L, and in that arrangement site R is higher. The two levels coincide after a lattice fluctuation, and the fluctuation costs energy. The Hamiltonian is

\[
H=|L\rangle\langle L|H_L+|R\rangle\langle R|H_R+J\big(|L\rangle\langle R|+|R\rangle\langle L|\big).
\]

The proton stays in its vibrational ground state at each site. At coincidence the two-level energies are \(\pm J\), so \(|J|\) is half the tunnel splitting. I take \(J\) to be independent of the lattice coordinates, which is the Condon approximation.

**Q:** What does "linear coupling" say about \(H_L\) and \(H_R\)?

**A:** For real standing-wave modes \(q\), with zero-point energies dropped, linear coupling at site \(i\) means

\[
H_i=\sum_q\hbar\omega_q\big[b_q^\dagger b_q+u_{iq}(b_q+b_q^\dagger)\big].
\]

Completing the square gives \(\sum\hbar\omega_q(b_q^\dagger+u_{iq})(b_q+u_{iq})-\sum\hbar\omega_q u_{iq}^2\). The last sum is the same for equivalent sites, so I drop it. Measuring the displacement from the L minimum, with \(g_q=u_{Rq}-u_{Lq}\), leaves

\[
H_L=\sum_q\hbar\omega_q b_q^\dagger b_q,\qquad
H_R=\sum_q\hbar\omega_q(b_q^\dagger+g_q)(b_q+g_q).
\]

The frequencies are equal and the minima are displaced. The Huang–Rhys factor is \(S_q=g_q^2\).

**Q:** Then how much energy does the coincidence cost?

**A:** Put \(x_q=(b_q+b_q^\dagger)/\sqrt2\). The potential energies are

\[
V_L=\sum_q\tfrac12\hbar\omega_qx_q^2,\qquad
V_R=\sum_q\tfrac12\hbar\omega_q(x_q+\sqrt2g_q)^2 .
\]

At the L minimum, \(x=0\), \(V_R\) equals the reorganisation energy \(\lambda=\sum_qS_q\hbar\omega_q\). The gap is

\[
X=V_R-V_L=\lambda+\sqrt2\sum_q\hbar\omega_qg_qx_q .
\]

Minimise \(V_L\) subject to \(X=0\), with multiplier \(\mu\). The condition \(\hbar\omega_qx_q=\mu\sqrt2\hbar\omega_qg_q\) gives \(x_q=\sqrt2\mu g_q\). Inserting this in \(X=0\) gives \(\lambda(1+2\mu)=0\), so \(\mu=-\tfrac12\) and \(x_q=-g_q/\sqrt2\), halfway between the minima. The cost is

\[
E_a=\sum_q\tfrac12\hbar\omega_q\frac{g_q^2}{2}=\frac{\lambda}{4}.
\]

This is a lattice energy. It is not the height of the barrier through which the proton tunnels.

**Q:** That is a static argument. Where does a rate come from?

**A:** From second-order perturbation theory in \(J\). Start at L with the lattice in equilibrium, \(\rho\propto e^{-H_L/k_BT}\). The first-order amplitude operator for arriving at R is

\[
A=-\frac{iJ}{\hbar}\int_0^t dt_1\,e^{-iH_R(t-t_1)/\hbar}e^{-iH_Lt_1/\hbar}.
\]

In \(P_R=\mathrm{Tr}(\rho A^\dagger A)\) the factors containing \(t\) cancel. Since \(\rho\) commutes with \(H_L\), the trace depends on the time difference alone:

\[
P_R=\frac{J^2}{\hbar^2}\int_0^t\!\!\int_0^t dt_1dt_2\,C(t_1-t_2),\qquad
C(s)=\big\langle e^{iH_Ls/\hbar}e^{-iH_Rs/\hbar}\big\rangle .
\]

A difference \(s>0\) occurs with weight \(t-s\), and \(C(-s)=C(s)^*\), so

\[
P_R=\frac{2J^2}{\hbar^2}\,\mathrm{Re}\int_0^t(t-s)C(s)\,ds .
\]

If \(C\) dies out quickly, \(P_R\) grows linearly at later times, with slope

\[
\Gamma=\frac{J^2}{\hbar^2}\int_{-\infty}^{\infty}C(s)\,ds .
\]

This holds while \(P_R\ll1\). Expanding \(C\) in phonon eigenstates turns the time integral into \(2\pi\hbar\,\delta(E_m-E_n)\), which is the golden rule. \(\Gamma\) is the one-way rate to one neighbour.

**Q:** Show me \(C(s)\), with its signs.

**A:** Take one mode and let \(D=e^{g(b^\dagger-b)}\). Then \(D^\dagger bD=b+g\), so \(H_R=D^\dagger H_LD\) and \(C=\langle D^\dagger(s)D\rangle\), where \(D^\dagger(s)\) evolves under \(H_L\). With \(\theta=\omega s\), the two exponents are

\[
A_1=-g(b^\dagger e^{i\theta}-be^{-i\theta}),\qquad A_2=g(b^\dagger-b).
\]

Their commutator is the number \([A_1,A_2]=-g^2(e^{i\theta}-e^{-i\theta})=-2iS\sin\theta\). Hence \(e^{A_1}e^{A_2}=e^{A_1+A_2}e^{-iS\sin\theta}\). The sum is

\[
A_1+A_2=\eta b^\dagger-\eta^*b,\qquad \eta=g(1-e^{i\theta}),\qquad |\eta|^2=2S(1-\cos\theta).
\]

This is \(i\) times a Hermitian quadrature of the oscillator, which has a Gaussian distribution in thermal equilibrium. So \(\langle e^{A_1+A_2}\rangle=e^{\langle(A_1+A_2)^2\rangle/2}=e^{-|\eta|^2(2n+1)/2}\), where \(n\) is the mean occupation. With \(2n+1=\coth x\) and \(x=\hbar\omega/2k_BT\), the product over modes is

\[
C(s)=\exp\Big\{-\sum_qS_q\big[\coth x_q(1-\cos\omega_qs)+i\sin\omega_qs\big]\Big\}.
\]

From here on \(x_q\) means this ratio, no longer the coordinate.

**Q:** For a single mode this is periodic, and your integral diverges. Even for many modes \(C\) need not go to zero.

**A:** Both points are right, and they set conditions. The spectrum must be continuous, so that the oscillating sums dephase. What then remains at long times is the constant

\[
C_\infty=\exp\Big(-\sum_qS_q\coth x_q\Big).
\]

It produces a term in \(P_R\) growing as \(t^2\), the beginning of coherent tunnelling without a net change of phonons. It is not part of the incoherent rate, so I subtract it. At strong coupling and high temperature it is negligible. In the example below its exponent is \(-373\), while the hopping rate carries an exponent near \(-23\).

**Q:** The integrand still oscillates wildly. How do you extract a small exponential from it without guessing?

**A:** By shifting the integration path to \(s=\tau-i\hbar/2k_BT\). The integrand is analytic in the strip between the two paths, and \(C-C_\infty\) vanishes at its ends, so the integral is unchanged. With \(a=\omega\tau\),

\[
\cos(a-ix)=\cos a\cosh x+i\sin a\sinh x,
\]
\[
\sin(a-ix)=\sin a\cosh x-i\cos a\sinh x .
\]

In \(\coth x\,[1-\cos(a-ix)]+i\sin(a-ix)\) the terms in \(\sin a\) cancel. The terms in \(\cos a\) combine to \(-(\cosh^2x-\sinh^2x)/\sinh x=-1/\sinh x\). The bracket becomes

\[
\coth x-\frac{\cos a}{\sinh x}=\tanh\frac x2+\frac{1-\cos a}{\sinh x},
\]

because \(\coth x-1/\sinh x=\tanh(x/2)\). Apart from the negligible constant,

\[
\Gamma=\frac{J^2}{\hbar^2}\,e^{-\sum S_q\tanh(x_q/2)}\int_{-\infty}^{\infty}d\tau\,
\exp\Big[-\sum_qS_q\frac{1-\cos\omega_q\tau}{\sinh x_q}\Big].
\]

The integrand is now real and positive, with its maximum at \(\tau=0\). I call this the all-phonon rate. It is still second order in \(J\).

A direct golden-rule sum over phonon occupations confirms it. It uses eleven modes with energies in whole meV between 7 and 43 meV, with \(\lambda=0.8\) eV at 400 K. The transitions then form lines 1 meV apart, and the weight of the line at zero energy change, divided by 1 meV, replaces the averaged delta function. Because discrete modes make the integrand recur, the integral is taken over its central peak only. The two results agree to better than one part in \(10^4\).

**Q:** Now take the high-temperature limit. I want to see where the inverse square root comes from.

**A:** For small \(x_q\), \(\tanh(x_q/2)\to x_q/2=\hbar\omega_q/4k_BT\), so the first exponent becomes \(-\lambda/4k_BT=-E_a/k_BT\). In the integral use \(1/\sinh x_q\to2k_BT/\hbar\omega_q\) and \(1-\cos\omega_q\tau\to\omega_q^2\tau^2/2\):

\[
\sum_qS_q\,\frac{2k_BT}{\hbar\omega_q}\,\frac{\omega_q^2\tau^2}{2}
=\frac{k_BT}{\hbar^2}\,\tau^2\sum_qS_q\hbar\omega_q=\frac{\lambda k_BT}{\hbar^2}\,\tau^2 .
\]

The Gaussian integral is \(\hbar\sqrt{\pi/\lambda k_BT}\). With \(\lambda=4E_a\),

\[
\boxed{\;\Gamma_{FS}=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{4E_ak_BT}}\;\exp\Big(-\frac{E_a}{k_BT}\Big)\;}
\]

The short-time expansion is consistent if \(\omega\tau\) is small over the width \(\hbar/\sqrt{2\lambda k_BT}\) of the Gaussian. Strong coupling and high temperature both help.

**Q:** Is there a physical reason for \(T^{-1/2}\), or is it an accident of the integral?

**A:** It is the probability density of coincidence. In a classical lattice the gap \(X\) is Gaussian with mean \(\lambda\). Since \(\langle x_q^2\rangle=k_BT/\hbar\omega_q\) for the coordinate, its variance is \(2\sum(\hbar\omega_q)^2g_q^2\langle x_q^2\rangle=2\lambda k_BT\). The golden rule at fixed lattice, \((2\pi J^2/\hbar)\,\delta(X)\), then averages to

\[
\frac{2\pi J^2}{\hbar}\,\frac{e^{-\lambda^2/4\lambda k_BT}}{\sqrt{4\pi\lambda k_BT}}
=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{\lambda k_BT}}\,e^{-\lambda/4k_BT},
\]

the same formula. A hotter lattice spreads the gap over a wider range, which lowers the density at the peak of the distribution. The exponential raises the density at zero gap by more, so the rate still increases with \(T\) when \(E_a>k_BT/2\).

**Q:** An experimenter fits a straight line to \(\ln\Gamma\) against \(1/T\). Does the slope give \(E_a\)?

**A:** Not quite. With \(\beta=1/k_BT\), \(\ln\Gamma_{FS}=\text{const}+\tfrac12\ln\beta-\beta E_a\), so

\[
-\frac{d\ln\Gamma_{FS}}{d\beta}=E_a-\frac{k_BT}{2}.
\]

**Q:** "High temperature" is vague. Is \(k_BT>\hbar\omega\) sufficient?

**A:** Not when \(E_a\) is many times \(k_BT\), since a small relative error in a large exponent matters. Let \(M=\langle(\hbar\omega/k_BT)^2\rangle\), averaged over modes with weight \(S_q\hbar\omega_q/\lambda\). There are three corrections of first order in \(M\).

First, \(\tanh(x/2)\simeq x/2-x^3/24\) raises the exponent by \(\sum S_qx_q^3/24=\beta\lambda M/192=\beta E_aM/48\).

Second, \(1/\sinh x\simeq1/x-x/6\) multiplies the coefficient of \(\tau^2\) by \(1-M/24\), and so the Gaussian integral by \(1+M/48\).

Third, the next term of the cosine adds \(+c\tau^4\) to the exponent, with \(c=\lambda k_BT\langle\omega^2\rangle/12\hbar^2\). For a Gaussian \(e^{-\alpha\tau^2}\) with \(\alpha=\lambda k_BT/\hbar^2\), \(\langle\tau^4\rangle=3/4\alpha^2\). The gain is \(3c/4\alpha^2=Mk_BT/64E_a\).

Together,

\[
\ln\frac{\Gamma}{\Gamma_{FS}}\simeq\frac{M}{48}\Big[\frac{E_a}{k_BT}+1+\frac{3k_BT}{4E_a}\Big].
\]

For \(E_a\gg k_BT\) the condition is therefore \(E_a\langle(\hbar\omega)^2\rangle/48(k_BT)^3\ll1\).

**Q:** What happens on the cold side?

**A:** The factor \(e^{-\sum S_q\tanh(\beta\hbar\omega_q/4)}\) has the local activation energy \(\sum S_q(\hbar\omega_q/4)\,\mathrm{sech}^2(\beta\hbar\omega_q/4)\). This equals \(\lambda/4\) for a hot lattice and falls as modes freeze out. Zero-point motion then supplies part of the distortion. The time integral also departs from its \(T^{-1/2}\) form. For both reasons the boxed law cannot be continued into that regime.

**Q:** And if \(J\) is large? Your rate grows as \(J^2\) without bound.

**A:** Then perturbation theory fails, and the classical picture says where. The lattice crosses zero gap in one direction at the rate \(p(0)\langle\dot X\rangle_+\), where \(p(0)\) is the density above and \(\langle\dot X\rangle_+\) counts positive velocities. The gap velocity is Gaussian, independent of \(X\), with variance \(2\lambda k_BT\,\omega_{\rm eff}^2\) and \(\omega_{\rm eff}^2=\langle\omega^2\rangle\). Thus \(\langle\dot X\rangle_+=\omega_{\rm eff}\sqrt{2\lambda k_BT/2\pi}\), and

\[
\nu=\frac{\omega_{\rm eff}}{2\pi}\,e^{-E_a/k_BT},\qquad
\frac{\Gamma_{FS}}{\nu}=\frac{2\pi^{3/2}J^2}{\hbar\omega_{\rm eff}\sqrt{\lambda k_BT}} .
\]

The ratio must be small. A Landau–Zener estimate puts the rate about 15% below the \(J^2\) law at a ratio of 0.1 and at about half of it at one. Well above one the crossings set the pace, and the splitting also lowers the barrier by about \(|J|\), which matters once \(|J|\) is comparable to \(k_BT\).

**Q:** Give me numbers for a gate oxide.

**A:** Consider a proton passing between two bridging oxygens in thermally grown SiO2 at 400 K, where \(k_BT=34.47\) meV. The rough model values are \(E_a=0.80\) eV, hence \(\lambda=3.20\) eV, and an acoustic band ending at 43 meV with \(\lambda\) distributed as \(\omega^2\). The proton moves in a quartic double well with minima 0.070 nm apart and a 0.60 eV barrier. Solving for its levels gives \(J_H=0.484\) meV. Then

\[
\frac{J_H^2}{\hbar}=\frac{(4.84\times10^{-4}\ \text{eV})^2}{6.58\times10^{-16}\ \text{eV s}}=3.56\times10^{8}\ \text{eV}\,\text{s}^{-1}.
\]

Multiplying by \(\sqrt{\pi/4E_ak_BT}=5.34\ \text{eV}^{-1}\) gives a prefactor of \(1.90\times10^9\ \text{s}^{-1}\). With \(e^{-23.21}=8.33\times10^{-11}\), the rate is \(0.16\ \text{s}^{-1}\), or one hop in about 6 s.

The ratio \(\Gamma_{FS}/\nu\) is \(2.4\times10^{-4}\), so this \(J\) is safely nonadiabatic.

**Q:** Is 400 K hot enough by your own criterion?

**A:** Only roughly. The rms phonon energy is 33.3 meV, so \(M=(33.3/34.47)^2=0.93\), and the correction is \((0.93/48)(23.2+1+0.03)=0.47\). That predicts a factor of 1.60; the all-phonon integral gives 1.58. The factor is 2.9 at 300 K and 1.15 at 600 K.

The slope is affected too. At 400 K the limiting law gives 0.783 eV and the all-phonon rate 0.737 eV. Someone who read the latter as \(E_a\) would be 8% below the true 0.80 eV of this model.

**Q:** What does deuterium do?

**A:** The lattice energy \(E_a\) is unchanged, so in this model

\[
\frac{\Gamma_H}{\Gamma_D}=\Big(\frac{J_H}{J_D}\Big)^2 .
\]

In the same well \(J_D=0.016\) meV, thirty times smaller. The decay constant under the barrier, \(\sqrt{2m(V-E)}/\hbar\), grows with mass, and the deuteron's ground doublet also lies lower, at 0.138 eV against 0.192 eV above the well minimum. The rate ratio is about 910, and it does not depend on temperature.

**Q:** A factor of 910 makes me suspicious. Which assumption carries it?

**A:** The fixed \(J\). The oxygens move, and \(J\) is very sensitive to their distance. I sized this with an oxygen–oxygen oscillator of reduced mass 8 u and energy 43 meV, whose rms motion is 0.0105 nm at 400 K. The well curvature is held fixed, so the barrier scales as the square of the separation. \(E_a\) is also held fixed, and each rate is capped at \(\nu\). Averaging over four standard deviations either way multiplies the H rate by about 90 and the D rate by about 6000. The isotope ratio falls from 910 to about 12. A third to a half of these averages comes from compressed geometries where the \(J^2\) law is already failing, so the figures depend on how the cap is treated: other reasonable choices give roughly 60 to 120 for H, 4000 to 8000 for D, and a ratio of 11 to 15.

Excited vibrational levels matter as well. At fixed oxygen distance, hops that start and end in the next doublet add about 10% to the H rate but 4.4 times the ground-state rate for D. The tunnelling element of that doublet is much larger, and for D it costs 0.25 eV rather than 0.33 eV. For H the element is 19 meV, with \(\Gamma_{FS}/\nu\approx0.36\), so the 10% is an upper estimate. Hops between the ground level on one side and the excited level on the other are not counted here. They cost only about half the excitation energy, so they can add a comparable amount for D and more than the 10% for H. For D the third doublet, near the barrier top, adds a further two to three times the ground-state rate, and mixed hops involving it are of the same order or larger, so the sum over levels is not converged at the next doublet. These estimates overlap and should not be multiplied together.

**Q:** Real oxide is also polar, biased and amorphous.

**A:** A proton is charged, so coupling to stiff polar modes is to be expected. Moving 20% of \(\lambda\) into a 130 meV mode, with \(\lambda\) held fixed, raises the all-phonon rate 2.6 times.

If the final site lies lower by \(\varepsilon\), the mean gap becomes \(\lambda-\varepsilon\) with the same variance. The exponent is then \(-(\lambda-\varepsilon)^2/4\lambda k_BT\), which changes the rate by

\[
\exp\Big[\frac{1}{k_BT}\Big(\frac{\varepsilon}{2}-\frac{\varepsilon^2}{4\lambda}\Big)\Big].
\]

A field of 1 MV/cm along the 0.070 nm step gives \(\varepsilon=7\) meV and a factor of 1.11. A final site 0.1 eV higher gives 0.23.

**Q:** So how should I set this beside a real device?

**A:** The 0.8 eV was chosen to match the rough size of the activation energy associated with proton transport through thermal SiO2, so its agreement with that value is no evidence for the model. Transport also needs the proton to turn around each oxygen and to find its way through unequal sites, so \(0.16\ \text{s}^{-1}\) is not a drift rate. The fixed well and the purely acoustic coupling are idealisations. In particular, a gap of \(\lambda=3.2\) eV is large for a 0.60 eV well: read as a linear tilt, it would remove the second minimum beyond \(16/3\sqrt3\) times the barrier, 1.85 eV, and a proton free to relax in that tilt would face an activation energy nearer 1.0 eV than \(\lambda/4\), slightly different for H and D. Of the neglected effects sized here, the largest is the oxygen motion, which breaks the Condon approximation: about two orders of magnitude for H and nearly four for D. The assumed inputs also matter greatly: lowering \(E_a\) by 0.2 eV raises \(e^{-E_a/k_BT}\) about 330 times at 400 K. What I would use from the boxed law is its structure: \(J^2\) from the proton, and \(E_a\) and \(T^{-1/2}\) from the lattice. That separation holds where \(J\) is small and nearly independent of the lattice, the sites are equivalent, and the temperature criterion is met. The numerical output lists the values behind these estimates.

## Values computed for the example and the checks

```
temperature: 400 K, kT = 34.47 meV
activation energy Ea: 0.80 eV, lam = 3.20 eV
phonon cutoff: 43 meV, rms phonon energy 33.3 meV
total Huang-Rhys factor: 111.6
well separation: 0.070 nm, barrier 0.60 eV
H: J = 0.4842 meV
H: ground doublet mean above well minimum 0.1921 eV
D: J = 0.0160 meV
D: ground doublet mean above well minimum 0.1380 eV
Ea/kT: 23.209, exp(-Ea/kT) = 8.326e-11
sqrt(pi/(4 Ea kT)): 5.337 1/eV
H: prefactor 1.901e+09 1/s
H: Flynn-Stoneham rate 1.583e-01 1/s
D: prefactor 2.086e+06 1/s
D: Flynn-Stoneham rate 1.737e-04 1/s
rate ratio H/D: 911.5
T (K) | rate H (1/s) | all-phonon rate H (1/s) | ratio
300 | 7.982e-05 | 2.292e-04 | 2.871
350 | 6.145e-03 | 1.208e-02 | 1.966
400 | 1.583e-01 | 2.506e-01 | 1.583
500 | 1.469e+01 | 1.867e+01 | 1.271
600 | 2.960e+02 | 3.409e+02 | 1.152
predicted ratio from first correction, 400 K: 1.602
Arrhenius slope at 400 K, limiting law: 0.7828 eV
Arrhenius slope at 400 K, all-phonon: 0.7368 eV
zero-phonon weight exponent at 400 K: -373.2
classical gap-crossing rate: 6.706e+02 1/s
Neglected effects at 400 K (factors on the rate unless stated):
H: rate per crossing 2.36e-04
H: excited doublet at 0.334 eV, J = 18.90 meV
H: excited/ground rate contribution 0.0953
H: oxygen-motion average of J^2, capped: 87.3
D: rate per crossing 2.59e-07
D: excited doublet at 0.254 eV, J = 1.34 meV
D: excited/ground rate contribution 4.39
D: oxygen-motion average of J^2, capped: 6.4e+03
rms oxygen-oxygen motion: 0.0105 nm
H/D ratio with oxygen motion: 12.42
20 % of lam in a 130 meV mode: 2.64
field 1 MV/cm: energy drop 7.0 meV, factor 1.107
final site 0.1 eV higher: 0.229
```
